**Decay length of a point charge's potential in a two-layer dielectric**

Between grounded ideal plates the potential falls at large lateral distance ρ as K0(ρ/λ), where 1/λ is the smallest positive root k of ε1 cot(k t1) + ε2 cot(k t2) = 0; t1, t2 are the layer thicknesses and ε1, ε2 the permittivities. For equal permittivities λ is the plate separation divided by π. The program asserts that the first six roots agree with a discretized eigenproblem, and that λ agrees with the decay of a directly integrated potential. It also compares the mode sum with that integral and, for a uniform film, with a sum over image charges. Further assertions cover equal thicknesses, weak contrast, the bounds and their limits, the thin-layer law, one anisotropic layer and electrodes of finite screening length. For 0.8 nm of permittivity 3.9 and 2.0 nm of permittivity 20 the output shows λ = 1.12 nm, against 0.89 nm for a uniform film. With rough free-electron screening in a silicon channel and in a metal gate of background permittivity 1, λ rises to 1.65 nm. The gate alone adds 42 %, the largest single shift in the output, but that ranking depends on the gate model: at the same electron density a background permittivity of 30 would give only about 10 %, less than the 12 % change from using the fast permittivities.

## Verification by program

```python
"""Lateral decay of a point charge's potential in a two-layer dielectric
between grounded metal planes.

Result under test (Gaussian units): far from the charge the potential falls as
K0(rho/lam), lam = 1/k1, where k1 is the smallest positive root of
    eps1*cot(k*t1) + eps2*cot(k*t2) = 0,
equivalently sin(k*d) = eta*sin(k*(t1-t2)), eta = (eps1-eps2)/(eps1+eps2).
t1, t2: layer thicknesses (nm); d = t1+t2; eps1, eps2: permittivities;
rho: lateral distance (nm); lam: decay length (nm).
For eps1 = eps2 the result is lam = d/pi.
Energies are in eV, potentials in V, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j0, k0

PI = np.pi
COULOMB = const.e / (4 * PI * const.epsilon_0) * 1e9      # e^2, eV nm
HB2_2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2


def wavenumber(t1, t2, eps1, eps2, n=1):
    """n-th root of the transcendental equation, one per window."""
    d, eta = t1 + t2, (eps1 - eps2) / (eps1 + eps2)
    return brentq(lambda k: np.sin(k * d) - eta * np.sin(k * (t1 - t2)),
                  (n - 0.5) * PI / d, (n + 0.5) * PI / d, xtol=1e-14)


def discretized(layers, count=1, n=1000):
    """Lowest wavenumbers of -(eps_z f')' + eps_r kap^2 f = k^2 eps_r f.

    layers: (thickness, eps_z, eps_r, kap); f = 0 at both outer ends.
    Linear elements with lumped mass; no matching formula is used.
    """
    h, ez, er, kap = (np.repeat(column, n) for column in
                      np.array([(t / n, a, b, c) for t, a, b, c in layers]).T)
    stiff, mass = ez / h, er * h / 2
    react = mass * kap**2
    m = mass[:-1] + mass[1:]
    diag = (stiff[:-1] + stiff[1:] + react[:-1] + react[1:]) / m
    off = -stiff[1:-1] / np.sqrt(m[:-1] * m[1:])
    w = eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                         select_range=(0, count - 1))
    return np.sqrt(w)


def lam_discretized(t1, t2, eps1, eps2):
    return 1 / discretized([(t1, eps1, eps1, 0), (t2, eps2, eps2, 0)])[0]


def mode_product(stack, n, z, z0):
    """Wavenumber k_n and f_n(z)*f_n(z0), normalized with weight eps."""
    t1, t2, eps1, eps2 = stack
    k = wavenumber(*stack, n=n)
    a, b = k * t1, k * t2
    if max(abs(np.sin(a)), abs(np.sin(b))) > 1e-6:
        amp1, amp2 = np.sin(b), np.sin(a)
    else:                                   # mode with a node at the interface
        amp1, amp2 = eps2 * np.cos(b), -eps1 * np.cos(a)
    norm = (eps1 * amp1**2 * (t1 / 2 - np.sin(2 * a) / (4 * k))
            + eps2 * amp2**2 * (t2 / 2 - np.sin(2 * b) / (4 * k)))

    def f(x):
        return amp1 * np.sin(k * x) if x <= t1 else amp2 * np.sin(k * (t1 + t2 - x))
    return k, f(z) * f(z0) / norm


def mode_sum(stack, rho, z, z0, modes=60):
    """Potential in V of one elementary charge."""
    total = 0.0
    for n in range(1, modes + 1):
        k, product = mode_product(stack, n, z, z0)
        total += 2 * COULOMB * product * k0(k * rho)
    return total


NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)


def hankel(stack, rho, z0=None):
    """Potential (V) at the interface from the Fourier-Bessel integral.

    Charge at the interface (z0 None) or at height z0 inside layer 1.
    """
    t1, t2, eps1, eps2 = stack
    kmax = 20 / min(t1, t2) if z0 is None else 40 / (t1 - z0)
    k, w = kmax * (NODES + 1) / 2, kmax * WEIGHTS / 2
    kernel = 1 / (eps1 / np.tanh(k * t1) + eps2 / np.tanh(k * t2))
    if z0 is None:                          # constant tail integrated by hand
        tail = 1 / (eps1 + eps2)
        return 2 * COULOMB * (tail / rho + np.sum(w * j0(k * rho) * (kernel - tail)))
    kernel = kernel * np.sinh(k * z0) / np.sinh(k * t1)
    return 2 * COULOMB * np.sum(w * j0(k * rho) * kernel)


def screening(density, mass, kT, eps):
    """Linear screening wavenumber (1/nm) of a free-electron gas, density in nm^-3."""
    dos = (mass / HB2_2M)**1.5 / (2 * PI**2)
    fermi = HB2_2M / mass * (3 * PI**2 * density)**(2 / 3)

    def integrals(mu):
        u = np.linspace(0, np.sqrt(max(mu, 0) + 40 * kT), 6001)
        occ = expit((mu - u**2) / kT)
        g = 2 * dos * u**2
        return (np.trapezoid(g * occ, u) if hasattr(np, 'trapezoid')
                else np.trapz(g * occ, u),
                np.sum(g * occ * (1 - occ)) * (u[1] - u[0]) / kT)
    mu = brentq(lambda x: integrals(x)[0] - density, -1.0, 2 * fermi)
    return np.sqrt(4 * PI * COULOMB * integrals(mu)[1] / eps), fermi


def lam_screened(stack, kap1, epse1, kap2, epse2):
    """Decay length when the electrodes screen over a finite depth."""
    t1, t2, eps1, eps2 = stack

    def condition(k):
        del1 = np.arctan(eps1 * k / (epse1 * np.sqrt(kap1**2 - k**2)))
        del2 = np.arctan(eps2 * k / (epse2 * np.sqrt(kap2**2 - k**2)))
        return eps1 / np.tan(k * t1 + del1) + eps2 / np.tan(k * t2 + del2)
    grid = np.linspace(1e-3, min(kap1 * 0.9999, kap2 * 0.9999, 1.5 * PI / (t1 + t2)), 4000)
    first = np.argmax(condition(grid) < 0)
    assert first > 0
    return 1 / brentq(condition, grid[first - 1], grid[first])


# ---- example: rough typical values of a silicon-oxide/hafnium-oxide stack ----
t1, t2, eps1, eps2 = stack = (0.8, 2.0, 3.9, 20.0)
d = t1 + t2
eta = (eps1 - eps2) / (eps1 + eps2)
k1 = wavenumber(*stack)
lam = 1 / k1
k2 = wavenumber(*stack, n=2)

# roots against the discretized eigenproblem, including that none is missed
numeric = discretized([(t1, eps1, eps1, 0), (t2, eps2, eps2, 0)], count=6)
roots = np.array([wavenumber(*stack, n=n) for n in range(1, 7)])
assert np.allclose(numeric, roots, rtol=1e-4)
assert abs(eps1 / np.tan(numeric[0] * t1) + eps2 / np.tan(numeric[0] * t2)) < 1e-3

# decay length read from the potential itself, far from the charge
far1, far2 = 10.0, 13.0
ratio = hankel(stack, far2) / hankel(stack, far1)
lam_far = brentq(lambda x: k0(far2 / x) / k0(far1 / x) - ratio, 0.3, 4.0)
assert abs(lam_far / lam - 1) < 1e-5

# whole potential: mode sum against integral, charge at and off the interface
for rho in (1.0, 2.0, 4.0):
    assert abs(mode_sum(stack, rho, t1, t1) / hankel(stack, rho) - 1) < 1e-7
z_off = 0.3
assert abs(mode_sum(stack, 1.5, t1, z_off) / hankel(stack, 1.5, z_off) - 1) < 1e-7
lam_off = brentq(lambda x: k0(9 / x) / k0(7 / x)
                 - hankel(stack, 9.0, z_off) / hankel(stack, 7.0, z_off), 0.3, 4.0)
assert abs(lam_off / lam - 1) < 1e-3        # second mode still present at 7 nm

# uniform film: alternating image charges, summed directly
count = np.arange(1, 40001)
rho_im = 1.5 * d
terms = 2 * (-1.0)**count / np.sqrt(rho_im**2 + (count * d)**2)
images = COULOMB / eps1 * (1 / rho_im + np.sum(terms) - terms[-1] / 2)
assert abs(mode_sum((t1, t2, eps1, eps1), rho_im, d / 2, d / 2) / images - 1) < 1e-5
lam_equal = lam_discretized(t1, t2, eps1, eps1)
assert abs(lam_equal / (d / PI) - 1) < 1e-5

# equal thicknesses: permittivities drop out
assert abs(lam_discretized(1.4, 1.4, 3.9, 20.0) / (2.8 / PI) - 1) < 1e-5


# weak contrast: the error of the first-order law must be of second order
def weak_error(c):
    law = d / PI * (1 + c / PI * np.sin(PI * (t1 - t2) / d))
    return lam_discretized(t1, t2, 1 + c, 1 - c) - law


assert 3.5 < weak_error(0.08) / weak_error(0.04) < 4.5

# bounds and their limits
for a, b, e1, e2 in ((0.8, 2, 3.9, 20), (0.8, 2, 20, 3.9), (1.2, 2, 50, 2),
                     (2, 0.3, 1, 9), (1.9, 2, 1, 30)):
    thick, thin = max(a, b), min(a, b)
    value = lam_discretized(a, b, e1, e2)
    assert max(thick / PI, 2 * thin / PI) < value * (1 + 1e-5)
    assert value < 2 * thick / PI * (1 + 1e-5)
assert abs(lam_discretized(0.8, 2, 1, 1e5) / (4 / PI) - 1) < 1e-3
assert abs(lam_discretized(0.8, 2, 1e5, 1) / (2 / PI) - 1) < 1e-3
assert abs(lam_discretized(1.2, 2, 1e5, 1) / (2.4 / PI) - 1) < 1e-3

# equivalent-thickness law: good for a very thin layer 1, bad in the example
thin_law = (t2 + eps2 * 0.01 / eps1) / PI
assert abs(lam_discretized(0.01, t2, eps1, eps2) / thin_law - 1) < 1e-3
eot = t1 + t2 * eps1 / eps2
lam_eot = eps2 / eps1 * eot / PI
assert lam_eot > 1.2 * lam

# ---- neglected effects ----
kT = const.k * 300 / const.e
n_metal, n_si, m_si, eps_si = 50.0, 0.1, 1.08, 11.7
kap_cold, fermi_si = screening(n_si, m_si, 0.002, eps_si)
closed = np.sqrt(4 * PI * COULOMB * 1.5 * n_si / fermi_si / eps_si)
assert abs(kap_cold / closed - 1) < 2e-3    # remaining thermal correction
kap_si, _ = screening(n_si, m_si, kT, eps_si)
kap_m, fermi_m = screening(n_metal, 1.0, kT, 1.0)
IDEAL = 1e9
lam_gate = lam_screened(stack, IDEAL, 1.0, kap_m, 1.0)
lam_si = lam_screened(stack, kap_si, eps_si, IDEAL, 1.0)
lam_both = lam_screened(stack, kap_si, eps_si, kap_m, 1.0)
full = discretized([(20 / kap_si, eps_si, eps_si, kap_si), (t1, eps1, eps1, 0),
                    (t2, eps2, eps2, 0), (20 / kap_m, 1, 1, kap_m)])
assert abs(1 / full[0] / lam_both - 1) < 1e-4

aniso = 1.2                                 # lateral over normal permittivity
lam_aniso = 1 / wavenumber(t1, t2 * np.sqrt(aniso), eps1, eps2 * np.sqrt(aniso))
check = discretized([(t1, eps1, eps1, 0), (t2, eps2, eps2 * aniso, 0)])
assert abs(1 / check[0] / lam_aniso - 1) < 1e-5

fast1, fast2 = 2.1, 4.0
lam_fast = 1 / wavenumber(t1, t2, fast1, fast2)
bias = 0.8
field1 = bias / eot * 10                    # V/nm to MV/cm
field2 = field1 * eps1 / eps2
step = 1e-3
own_field = -(hankel(stack, 1 + step) - hankel(stack, 1 - step)) / (2 * step) * 10
barrier, m_tunnel = 3.0, 0.5
exponent = 2 * t1 * np.sqrt(m_tunnel * barrier / HB2_2M)
lifetime = const.h / (barrier * const.e) * np.exp(exponent)
phonon = 0.030
lattice_time = const.hbar / (phonon * const.e)

# ---- output ----
print(f"layer 1: t1 = {t1} nm, eps1 = {eps1}")
print(f"layer 2: t2 = {t2} nm, eps2 = {eps2}")
print(f"plate separation d = {d:.2f} nm, eta = {eta:.4f}")
print(f"first root k1 = {k1:.5f} 1/nm, second k2 = {k2:.5f} 1/nm")
print(f"decay length lam = {lam:.4f} nm = {lam * 10:.3f} angstrom")
print(f"lam read from the far potential = {lam_far:.4f} nm")
print(f"d/pi = {d / PI:.4f} nm, lam/(d/pi) = {lam * PI / d:.4f}")
print(f"equal permittivities, discretized: {lam_equal:.4f} nm")
print(f"layers exchanged in permittivity: {1 / wavenumber(t1, t2, eps2, eps1):.4f} nm")
weak = d / PI * (1 + eta / PI * np.sin(PI * (t1 - t2) / d))
print(f"weak-contrast law: {weak:.4f} nm")
print(f"bounds: {max(t2 / PI, 2 * t1 / PI):.4f} to {2 * t2 / PI:.4f} nm")
print(f"EOT (eps 3.9 reference) = {eot:.3f} nm, EOT/pi = {eot / PI:.4f} nm")
print(f"thin-layer law (eps2/eps1)*EOT/pi = {lam_eot:.4f} nm")
print(f"its small parameter eps2*t1/(eps1*t2) = {eps2 * t1 / eps1 / t2:.3f}")
print(f"e^2 = {COULOMB:.5f} eV nm")
_, weight = mode_product(stack, 1, t1, t1)
print(f"first-mode prefactor 2*e*f1^2 at interface = {2e3 * COULOMB * weight:.2f} mV")
for rho in (1.0, 2.0, 3.0, 5.0):
    one = 2e3 * COULOMB * weight * k0(k1 * rho)
    print(f"rho = {rho:.0f} nm: phi = {1e3 * hankel(stack, rho):.4f} mV, "
          f"first mode {one:.4f} mV")
slope = 1 / np.log(hankel(stack, 3.0) / hankel(stack, 4.0))
print(f"apparent length from ln(phi), 3 to 4 nm: {slope:.4f} nm")
print("--- neglected effects, rough inputs ---")
print(f"metal: n = {n_metal * 1e21:.1e} cm^-3, Fermi energy {fermi_m:.2f} eV")
print(f"metal screening length = {1 / kap_m:.4f} nm")
print(f"silicon: n = {n_si * 1e21:.1e} cm^-3, mass {m_si} m, eps {eps_si}")
print(f"silicon Fermi energy (0 K) = {fermi_si:.4f} eV, kT(300 K) = {kT:.4f} eV")
print(f"silicon screening length: 0 K {1 / closed:.4f} nm, 300 K {1 / kap_si:.4f} nm")
print(f"lam, metal gate on layer 2 screened: {lam_gate:.4f} nm ({100 * (lam_gate / lam - 1):+.1f} %)")
print(f"lam, silicon below layer 1: {lam_si:.4f} nm ({100 * (lam_si / lam - 1):+.1f} %)")
print(f"lam, both: {lam_both:.4f} nm ({100 * (lam_both / lam - 1):+.1f} %)")
print(f"lam, layer 2 lateral/normal eps = {aniso}: {lam_aniso:.4f} nm ({100 * (lam_aniso / lam - 1):+.1f} %)")
print(f"lam, fast eps {fast1} and {fast2}: {lam_fast:.4f} nm ({100 * (lam_fast / lam - 1):+.1f} %)")
for t in (0.6, 1.0):
    print(f"lam for t1 = {t} nm: {1 / wavenumber(t, t2, eps1, eps2):.4f} nm")
print(f"fields at {bias} V: layer 1 {field1:.2f}, layer 2 {field2:.2f} MV/cm")
print(f"lateral field of the charge at 1 nm = {own_field:.3f} MV/cm")
print(f"tunnel barrier {barrier} eV, mass {m_tunnel} m: exponent {exponent:.2f}")
print(f"tunnel lifetime of the charge ~ {lifetime:.1e} s")
print(f"lattice response time ({1e3 * phonon:.0f} meV) ~ {lattice_time:.1e} s")
print("finished without a failed check")
```

Running it gives:

```
layer 1: t1 = 0.8 nm, eps1 = 3.9
layer 2: t2 = 2.0 nm, eps2 = 20.0
plate separation d = 2.80 nm, eta = -0.6736
first root k1 = 0.89555 1/nm, second k2 = 2.32704 1/nm
decay length lam = 1.1166 nm = 11.166 angstrom
lam read from the far potential = 1.1166 nm
d/pi = 0.8913 nm, lam/(d/pi) = 1.2529
equal permittivities, discretized: 0.8913 nm
layers exchanged in permittivity: 0.7222 nm
weak-contrast law: 1.0776 nm
bounds: 0.6366 to 1.2732 nm
EOT (eps 3.9 reference) = 1.190 nm, EOT/pi = 0.3788 nm
thin-layer law (eps2/eps1)*EOT/pi = 1.9425 nm
its small parameter eps2*t1/(eps1*t2) = 2.051
e^2 = 1.43996 eV nm
first-mode prefactor 2*e*f1^2 at interface = 116.97 mV
rho = 1 nm: phi = 69.1252 mV, first mode 57.3094 mV
rho = 2 nm: phi = 17.9986 mV, first mode 17.2615 mV
rho = 3 nm: phi = 5.9103 mV, first mode 5.8525 mV
rho = 5 nm: phi = 0.7677 mV, first mode 0.7673 mV
apparent length from ln(phi), 3 to 4 nm: 0.9635 nm
--- neglected effects, rough inputs ---
metal: n = 5.0e+22 cm^-3, Fermi energy 4.95 eV
metal screening length = 0.0604 nm
silicon: n = 1.0e+20 cm^-3, mass 1.08 m, eps 11.7
silicon Fermi energy (0 K) = 0.0727 eV, kT(300 K) = 0.0259 eV
silicon screening length: 0 K 0.5600 nm, 300 K 0.5992 nm
lam, metal gate on layer 2 screened: 1.5874 nm (+42.2 %)
lam, silicon below layer 1: 1.1578 nm (+3.7 %)
lam, both: 1.6530 nm (+48.0 %)
lam, layer 2 lateral/normal eps = 1.2: 1.2186 nm (+9.1 %)
lam, fast eps 2.1 and 4.0: 0.9842 nm (-11.9 %)
lam for t1 = 0.6 nm: 1.0687 nm
lam for t1 = 1.0 nm: 1.1529 nm
fields at 0.8 V: layer 1 6.72, layer 2 1.31 MV/cm
lateral field of the charge at 1 nm = 1.118 MV/cm
tunnel barrier 3.0 eV, mass 0.5 m: exponent 10.04
tunnel lifetime of the charge ~ 3.2e-11 s
lattice response time (30 meV) ~ 2.2e-14 s
finished without a failed check
```
